# Fitting aged intermetallic thickness with an explicit as-reflowed layer

## Definitions and conventions

A solder joint leaves reflow with an intermetallic layer already present. Let $h_0>0$ be its mean thickness at that moment, and $h(t)$ the total thickness after a time $t$ at a fixed ageing temperature. The clock starts when ageing starts, so $h(0)=h_0$. Thickness is in µm and time in hours.

The layer is taken as one planar compound. One species diffuses through it and forms new compound at the far face. Metal and solder are in ample supply, the diffusivity $D$ is constant, and the reaction at the face is fast compared with diffusion. The aim is to find from a set of measured thicknesses

1. whether growth is controlled by diffusion through the layer, and
2. if so, the parabolic constant $K$, in µm²/h.

The naive scheme plots $\ln h$ against $\ln t$, fits a straight line and reads its slope as the growth exponent, with $1/2$ expected for diffusion control. To see what this does to parabolic data, the growth law is needed first.

## The growth law with a layer already present

Let $\Delta c$ be the drop in concentration of the diffusing species across the layer. Let $C$ be the amount of that species per unit volume that must arrive at the far face to turn solder into compound. If the concentration profile is nearly straight, the flux is $D\,\Delta c/h$, and conservation at the growing face gives

$$C\frac{dh}{dt}=\frac{D\,\Delta c}{h}.$$

With $\varepsilon=\Delta c/C$ and $K=2\varepsilon D$ this becomes

$$\frac{dh}{dt}=\frac{K}{2h},\qquad\text{so}\qquad \frac{d(h^2)}{dt}=2h\frac{dh}{dt}=K .$$

Integration from $0$ to $t$ gives

$$h^2=h_0^2+Kt=h_0^2\left(1+\frac t\tau\right),\qquad \tau=\frac{h_0^2}{K}. \tag{1}$$

The initial layer enters as a square, because it is part of the diffusion path. The time $\tau$ is that in which $h^2$ doubles. Since $h=\sqrt{K(t+\tau)}$, it is also the time the initial layer would have needed to grow from nothing at the ageing temperature. It is not the duration of reflow, which took place at another temperature with liquid solder.

The straight profile is an approximation, since the layer lengthens while the species crosses it. To see what this costs, write the concentration, measured from its value at the growing face and divided by $\Delta c$, as $u(\xi,t)$ with $\xi=x/h$. At fixed $x$, $\xi$ changes at the rate $-\xi\dot h/h$, so the diffusion equation becomes

$$\frac{\partial u}{\partial t}=\frac{D}{h^2}\frac{\partial^2u}{\partial \xi^2}+\xi\frac{\dot h}{h}\frac{\partial u}{\partial \xi},\qquad u(0)=1,\quad u(1)=0,\qquad h\dot h=-\varepsilon D\left.\frac{\partial u}{\partial\xi}\right|_{\xi=1}.$$

A profile that is steady in $\xi$ exists if $h\dot h$ is constant. Call the constant $2\lambda^2D$. Then $u''=-2\lambda^2\xi u'$, so $u'\propto e^{-\lambda^2\xi^2}$, and the end values give $u=1-\mathrm{erf}(\lambda\xi)/\mathrm{erf}\,\lambda$. Its slope at $\xi=1$ is $-2\lambda e^{-\lambda^2}/(\sqrt\pi\,\mathrm{erf}\,\lambda)$. The condition at the face then reads

$$\sqrt\pi\,\lambda e^{\lambda^2}\mathrm{erf}\,\lambda=\varepsilon,\qquad K=2h\dot h=4\lambda^2D .$$

For small $\lambda$, $\mathrm{erf}\,\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$, and the left side is $2\lambda^2(1+\lambda^2)(1-\lambda^2/3)\approx2\lambda^2(1+2\lambda^2/3)$. Hence $2\lambda^2\approx\varepsilon(1-\varepsilon/3)$ and $K\approx2\varepsilon D(1-\varepsilon/3)$. The form of (1) survives; only the link between $K$ and $D$ shifts.

A profile that starts straight must first relax to the steady one. A numerical solution of the moving-boundary problem with $\varepsilon=0.05$, started from a straight profile, was compared with $h_0^2+4\lambda^2Dt$ at intervals of $5\,h_0^2/D$ up to $t=50\,h_0^2/D$. At these times $h^2$ agreed within 0.008 %.

## What the log-log fit returns

Take the logarithm of (1), $\ln h=\ln h_0+\tfrac12\ln(1+t/\tau)$, and differentiate with respect to $\ln t$, using $d/d\ln t=t\,d/dt$:

$$s(t)=\frac{d\ln h}{d\ln t}=\frac t2\,\frac{1/\tau}{1+t/\tau}=\frac12\,\frac{t}{t+\tau}<\frac12 . \tag{2}$$

This local exponent is about $t/(2\tau)$ for $t\ll\tau$, when the layer has hardly changed. It approaches $1/2$ for $t\gg\tau$, when the initial layer has become a small part of $h^2$. Solving (2) for time gives $t=2s\tau/(1-2s)$, so $s=0.45$ needs $9\tau$ and $s=0.49$ needs $49\tau$.

A regression uses several times at once, so it remains to show that its slope is low too. Let $x_i=\ln t_i$ be in increasing order, $y_i=\ln h_i$, and $S_{xx}=\sum_i(x_i-\bar x)^2$. The unweighted slope is

$$b=\frac1{S_{xx}}\sum_i(x_i-\bar x)\,y_i,\qquad y_i=y_1+\int_{x_1}^{x_i}s\,dx .$$

The constant $y_1$ drops out because $\sum_i(x_i-\bar x)=0$. A point $x$ lies inside the integral for $y_i$ when $x_i>x$, so exchanging sum and integral gives

$$b=\int_{x_1}^{x_N}w(x)\,s(x)\,dx,\qquad w(x)=\frac1{S_{xx}}\sum_{x_i>x}(x_i-\bar x). \tag{3}$$

The weight $w$ is positive. If all points to the right of $x$ lie at or above the mean, the sum has no negative term, and its last term is positive. Otherwise all points to the left of $x$ lie below the mean; their deviations sum to a negative number, and the right-hand sum is minus that number. The weight also integrates to one:

$$\int w\,dx=\frac1{S_{xx}}\sum_i(x_i-\bar x)(x_i-x_1)=\frac{S_{xx}}{S_{xx}}=1 ,$$

where $x_i-x_1=(x_i-\bar x)+(\bar x-x_1)$ and the second part sums to zero. So $b$ is a weighted mean of local exponents that are all below $1/2$. For noise-free parabolic data with $h_0>0$, $b<1/2$ for any choice of two or more distinct positive times.

Scatter does not cause the low value. If the errors in $\ln h$ have zero mean, then $b$, being linear in the $y_i$, has the noise-free slope as its mean.

## Synthetic data

Take $h_0=2$ µm and $K=0.02$ µm²/h, so $\tau=4/0.02=200$ h. The layer is sampled at 0, 25, 50, 100, 200, 400, 700 and 1000 h. At the last time $h=\sqrt{4+20}=4.90$ µm.

Without scatter, the log-log fit to the seven positive times gives an exponent of 0.230. The local exponent runs from 0.056 at 25 h to 0.417 at 1000 h, and by (3) the fit must fall between them. Longer ageing is a poor cure: the local exponent reaches 0.45 at 1800 h and 0.49 only at 9800 h.

With $K$ and the times held fixed, the log-log exponent depends on the initial layer as follows.

| $h_0$ (µm) | log-log exponent |
|---|---|
| 0 | 0.500 |
| 0.5 | 0.452 |
| 1 | 0.365 |
| 2 | 0.230 |
| 3 | 0.150 |

The growth mechanism is the same in every row. A difference in reflow alone can therefore look like a difference in mechanism.

Now add normal scatter with standard deviation $\sigma=0.02$ in $\ln h$, about 2 % of the thickness. One such data set gives a log-log exponent of $0.229\pm0.025$, the error being estimated from the residuals. This is eleven standard errors below $1/2$, and $R^2=0.94$ gives little warning. In 1000 repetitions the mean was 0.230 and the largest value 0.251.

The residuals do give a warning. Since $s$ increases with $t$, $\ln h$ is a convex function of $\ln t$. Without scatter, its residuals from the fitted line are positive at the ends and negative in the middle. For the noisy set, the sum of squared residuals divided by $\sigma^2$ is 88, where about 5 is expected from seven points and two parameters. This warning needs small scatter: at 10 % scatter, only about a quarter of such data sets would exceed the usual 95 % limit of 11.

## Two repairs that do not work

The first is to subtract the initial layer and fit $\ln(h-h_0)$ against $\ln t$. From (1), $t\,dh/dt=Kt/(2h)=(h^2-h_0^2)/(2h)$, so

$$\frac{d\ln(h-h_0)}{d\ln t}=\frac{t\,dh/dt}{h-h_0}=\frac{h+h_0}{2h}. \tag{4}$$

This lies between $1/2$ and $1$. At early times $h-h_0\approx Kt/(2h_0)$, which is linear in $t$ because the diffusion path is still nearly constant. By the argument of (3), the fitted slope now lies above $1/2$. For the noise-free example it is 0.860. The same data thus seem to show an exponent far below one half or far above it, according to whether $h_0$ is kept or subtracted.

The second is to fit $h=h_0+\sqrt{Kt}$. Differentiating, and using $\sqrt{Kt}=h-h_0$, gives

$$\frac{dh}{dt}=\frac{K}{2\sqrt{Kt}}=\frac{K}{2(h-h_0)} .$$

This describes a species that crosses the new compound but meets no resistance in the old. The rate is infinite at $t=0$ although a layer is present. An unweighted linear fit of the noise-free $h$ against $\sqrt t$ returns $h_0=1.66$ µm and $K=0.0093$ µm²/h, less than half the true constant.

## The scheme

The failures point to the right abscissa. By (1), $\ln h$ is a straight line of slope $1/2$ against $\ln(1+t/\tau)$, not against $\ln t$. To test the exponent and not assume it, let it vary:

$$\ln h=\ln h_0+n\ln\left(1+\frac t\tau\right). \tag{5}$$

The free exponent has a physical reading. Differentiating $h=h_0(1+t/\tau)^n$ and replacing $1+t/\tau$ by $(h/h_0)^{1/n}$ gives

$$\frac{dh}{dt}=\frac{nh_0}{\tau}\left(1+\frac t\tau\right)^{n-1}=\frac{nh_0}{\tau}\left(\frac{h_0}{h}\right)^{1/n-1}.$$

For $n=1$ the rate is constant, as under control by a surface reaction. For $n=1/2$ it falls as $1/h$, and for $n=1/3$ as $1/h^2$. When all $t\gg\tau$, $\ln(1+t/\tau)\approx\ln t-\ln\tau$ and the log-log fit is recovered. That is its range of validity.

For constant relative scatter, the quantity to minimise is

$$S=\sum_i\left[y_i-\ln h_0-nL_i\right]^2,\qquad L_i=\ln(1+t_i/\tau).$$

At a given $\tau$ this is an ordinary straight-line fit. Setting the derivatives with respect to $\ln h_0$ and $n$ to zero gives

$$\ln h_0=\bar y-n\bar L,\qquad n=\frac{\sum_i(L_i-\bar L)(y_i-\bar y)}{\sum_i(L_i-\bar L)^2}. \tag{6}$$

Only $\tau$ has to be searched. The procedure is:

1. Include the as-reflowed measurement. It has $L=0$ and causes no difficulty, whereas a log-log plot cannot hold it.
2. Scan $\ln\tau$ over a wide range, here 80 values from 1 to $10^5$ h. Use (6) at each value and compute $S$.
3. Refine $\tau$ by a one-dimensional minimisation between the neighbours of the best value.
4. Compare $n$ with $1/2$, and $S/\sigma^2$ with the number of points less three.
5. If both agree, repeat with $n=1/2$ fixed, so that $\ln h_0=\bar y-\bar L/2$, and report $K=h_0^2/\tau$.

If the scatter is constant in µm and not in per cent, the variance of $\ln h$ is about proportional to $1/h^2$. Each squared residual then gets a weight $h_i^2$, and the means and sums in (6) become weighted ones.

The errors follow from the sensitivities of $\ln h$ to $\ln h_0$, $\ln\tau$ and $n$:

$$1,\qquad -\frac{nt}{t+\tau},\qquad \ln\left(1+\frac t\tau\right).$$

The second comes from $\partial/\partial\ln\tau=\tau\,\partial/\partial\tau$ acting on $n\ln(1+t/\tau)$. With these as the columns of a matrix $J$, the covariance to leading order in the scatter is $V=\sigma^2(J^TJ)^{-1}$. For fixed $n=1/2$ the last column is dropped. Then $\ln K=2\ln h_0-\ln\tau$ gives

$$\mathrm{var}(\ln K)=4V_{11}+V_{22}-4V_{12}.$$

The scheme cannot test the exponent when the data stop far short of $\tau$. If all $t\ll\tau$, then $nL\approx nt/\tau$, and only the ratio $n/\tau$ can be found. If all positive times are much longer than $\tau$, the slope still gives $n$, and the fit with $n=1/2$ still gives $K$, but the initial layer is fixed mainly by the measurement at $t=0$. A minimum at the edge of the scan is a warning that $\tau$ has not been determined. A minimum inside the scan does not prove that it has been; the error of $n$ must also be small enough for the comparison with $1/2$ to mean something.

## Result on the same data

The noisy set that gave 0.229 in the log-log fit now gives $n=0.51\pm0.05$, with $h_0=2.01$ µm and $\tau=210$ h. The value of $S/\sigma^2$ is 6.4, where about 5 is expected from eight points and three parameters. With $n=1/2$ fixed, $h_0=2.007\pm0.025$ µm and $\tau=202$ h, so

$$K=\frac{(2.007)^2}{202.1}\approx0.0199\pm0.0006\ \text{µm}^2/\text{h},$$

or about $5.5\times10^{-18}$ m²/s. The true value is 0.0200 µm²/h.

If $\tau$ were known to be 200 h, (6) would give $n$ with a standard error of $\sigma/\sqrt{\sum_i(L_i-\bar L)^2}=0.011$. The error of the free exponent is about five times as large. This is the cost of not knowing $\tau$: a larger $\tau$ can be partly offset by a larger $n$. In the 1000 repetitions the median of $n$ was 0.504. Half the width of the central 68 % was 0.052, as the covariance predicts. The standard deviation of $\ln K$ was 0.029, against a predicted 0.031; the gap is a sampling fluctuation, and 40 000 repetitions give 0.031.

The test of the exponent relies on the small scatter. In simulated parabolic data with the same eight times, the central 68 % of $n$ runs from about 0.4 to 0.7 at 5 % scatter, and from about 0.3 to 1.0 at 10 %. At 10 % these eight points can hardly tell diffusion control from a constant rate, $n=1$. Averaging over more cross-sections at each time helps, provided their errors are independent.

## Silver under tin-rich solder

The parameters are meant for Ag₃Sn between thick silver and tin-rich solder near 150 °C. They are rough values, chosen for a layer of a few µm that gains a few more in 1000 h; they are not a fit to measurements. Parabolic growth of a single compound is assumed here, not shown for this system. The Ag–Sn phase diagram also has a silver-richer ζ phase between Ag and Ag₃Sn, which can form as a second layer, and the model leaves it out. One assumption that is easily broken is ample silver. With rough densities of 10.5 g/cm³ for Ag and 9.9 g/cm³ for Ag₃Sn, each µm of compound consumes 0.69 µm of silver, so the growth of 2.90 µm takes 2.0 µm. Thin silver finishes hold much less. If 1 µm of silver were left after reflow, growth would stop after $1/0.69\approx1.4$ µm, at 3.4 µm and not 4.9 µm. Times after exhaustion must be left out of the fit.

Three other departures were simulated without scatter and refitted. Their sizes are assumptions.

- **Finite reaction rate.** The law $dh/dt=K/[2(h+\ell)]$ with $\ell=0.1$ µm gives $n=0.508$. The fit with $n=1/2$ returns a $K$ that is 3 % low. With $\ell=0.5$ µm, $n=0.54$ is still within its statistical error of $1/2$, but $K$ is 14 % low. Agreement with $n=1/2$ therefore does not exclude a noticeable reaction resistance, and the statistical error of $K$ does not include its effect.
- **Uneven initial layer.** Independent columns with $h_0$ spread uniformly from 1 to 3 µm, averaged at each time, give $n=0.48$ and a $K$ that is 2 % high.
- **Grain coarsening.** If diffusion runs along grain boundaries, $D$ falls as the grains grow. Let $K$ be inversely proportional to a grain size whose cube grows linearly and which doubles in 1000 h. Then $n=0.34$, and the fit with $n=1/2$ returns a $K$ that is 31 % below its initial value.

The first two shifts in $n$ are smaller than its statistical error here. The third is about three times that error, and about four times the smaller error, 0.037, found at its own fitted parameters. In its long-time limit $K\propto t^{-1/3}$, so $h^2\propto t^{2/3}$ and $h\propto t^{1/3}$. The fitted 0.34 is close to this limit only by the choice of grain growth. Form (5) does not describe coarsening exactly, and over the same eight times the fitted $n$ is 0.44 if the grains grow by a factor 1.26, 0.40 for 1.5 and 0.27 for 3. Weak coarsening therefore passes the test, and strong coarsening can give a value below $1/3$. An exponent below one half that remains after the initial layer has been treated by (5) may therefore be physical, and a single parabolic constant should then not be used to extrapolate.

Other effects change $K$ but not the exponent, provided they stay constant during ageing. With a rough activation energy of 0.7 eV, an oven 2 K too hot raises $K$ by 9.5 %, three times the statistical error. A stress of 20 MPa acting on one silver atomic volume sets a scale of 6 %, with a sign that depends on the stress state. Profile relaxation matters little: for a rough $\varepsilon=0.02$, $D=0.50$ µm²/h, and the slowest mode of the initial layer decays in $h_0^2/(\pi^2D)=0.8$ h, well before the first aged sample at 25 h. The correction to $K$ from the curved profile is then $-0.7$ %. The numerical output lists these values with their inputs.

## Table of computed values

```
Input h0 = 2.00 um; K = 0.0200 um^2/h
K in SI = 5.556e-18 m^2/s
tau = 200.0 h; log scatter sigma = 0.020
t (h), true h (um), synthetic h (um), local exponent
0, 2.000, 2.002, 0.000
25, 2.121, 2.116, 0.056
50, 2.236, 2.210, 0.100
100, 2.449, 2.549, 0.167
200, 2.828, 2.829, 0.250
400, 3.464, 3.384, 0.333
700, 4.243, 4.201, 0.389
1000, 4.899, 4.973, 0.417
Noise-free log-log exponent, total h = 0.2297
Noise-free exponent, h-h0 = 0.8603
Additive fit: h0 = 1.655 um
Additive fit: K = 0.00926 um^2/h
Noise-free log-log exponent for other initial layers:
  h0 = 0.0 um: 0.5000
  h0 = 0.5 um: 0.4516
  h0 = 1.0 um: 0.3652
  h0 = 3.0 um: 0.1503
Noisy log-log exponent = 0.2288 +/- 0.0250
Log-log R^2 = 0.9438; chi^2 = 88.2 (5 dof)
Free fit n = 0.5089 +/- 0.0546
Free fit h0 = 2.009 um; tau = 209.7 h
Free fit chi^2 = 6.37 (5 dof)
Fixed n=1/2: h0 = 2.007 um; tau = 202.1 h
Fixed n=1/2: h0 sd = 0.025 um
Fixed n=1/2: K = 0.01992 +/- 0.00062 um^2/h
1000 trials: log-log mean = 0.2296
Trials: largest log-log exponent = 0.2511
Trials: median free n = 0.5037
Trials: n half-width = 0.0523; theory 0.0523
Trials: ln K sd = 0.0290; theory 0.0309
Local exponent 0.45 at 1800 h; 0.49 at 9800 h
Moving-boundary test: eps = 0.05, max h^2 error = 0.0076 %
Assumed reaction length = 0.1 um
Assumed h0 half-spread = 1.0 um; grain ratio = 2.0
reaction: free n = 0.5081; K(n=1/2) = 0.01937 um^2/h
uneven layer: free n = 0.4815; K(n=1/2) = 0.02040 um^2/h
coarsening: free n = 0.3373; K(n=1/2) = 0.01375 um^2/h
Rough eps = 0.02; K correction = -0.66 %
D = 0.503 um^2/h; initial relaxation = 0.81 h
T = 423.15 K; activation energy = 0.7 eV
Oven offset 2.0 K changes K by 9.5 %
Stress 20 MPa: K change scale = 6.0 %
Rough densities: Ag 10.5, Ag3Sn 9.9 g/cm^3
Ag used per layer thickness = 0.690 um/um
Ag used during ageing = 2.00 um
```
